Why surface segregation gives x0(1 − Rⁿ), and when it reaches 90 percent

**Question**

I am working on the one-parameter model of surface segregation for an alloy film, with InGaAs grown on GaAs as the case in mind. Every layer is deposited with the same nominal indium fraction x0. A fraction R of the surface indium moves up into the next layer instead of being buried. I am asked to show that the composition after n deposited layers is x0(1 − Rⁿ), and then to find how many layers it takes to reach 90 percent of x0.

My attempt: each layer receives x0 and loses the fraction R, so it keeps (1 − R)x0. That is the same for every layer, so I see no place for n to enter, and the film would never reach x0 at all. What am I missing? I am also unsure what "composition after n layers" refers to: the last layer, the average of the film, or the surface I would see if I stopped growth there. For numbers I have x0 = 0.15 and R = 0.80.

**Answer**

Your expression is right for the first layer and for no later one. The indium that leaves layer 1 has not left the sample. It sits in layer 2, on top of the indium freshly deposited there, and the fraction R acts on the sum of the two.

**Setting up the balance**

Count indium in monolayers, so that a full layer of pure InAs holds 1. The assumptions are these:

- the starting surface carries no indium;
- every layer receives the same fresh amount x0;
- R is the same for every layer, with 0 < R < 1;
- no indium evaporates, and buried indium stays where it is.

Let s_n be the amount carried upward out of layer n, with s_0 = 0. The total supply to layer n is what comes up from below plus what is deposited:

t_n = s_(n−1) + x0

When the next layer covers it, this supply splits into a carried part and a buried part:

s_n = R t_n

x_n = (1 − R) t_n

Here x_n is the final composition of layer n. Your attempt amounts to setting t_n = x0 for all n, which holds for n = 1 because s_0 = 0.

**Solving for the supply**

Put s_(n−1) = R t_(n−1) into the first equation:

t_n = x0 + R t_(n−1), with t_1 = x0

Apply it repeatedly:

t_2 = x0 + R x0 = x0(1 + R)

t_3 = x0 + R x0(1 + R) = x0(1 + R + R²)

Each further step multiplies the bracket by R and adds 1, which appends one more power, so

t_n = x0(1 + R + R² + … + R^(n−1))

To sum the bracket, call it S and subtract R S from it. All terms cancel except the first of S and the last of R S:

S − R S = 1 − Rⁿ, hence S = (1 − Rⁿ)/(1 − R)

The supply is therefore

t_n = x0(1 − Rⁿ)/(1 − R)

The buried part is (1 − R) times this, and the denominator cancels:

x_n = x0(1 − Rⁿ)

For n = 1 this is your (1 − R)x0. For large n, Rⁿ tends to zero and x_n tends to x0. In that limit the surface carries a constant amount of indium, so each layer must bury as much as is deposited. The film does approach the nominal composition, as closely as you like, because a growing supply makes up for the fraction that escapes.

**The same result from single atoms**

Follow one indium atom deposited in layer j. To end up in layer n it must move up n − j times, each time with probability R, and then stay, with probability 1 − R. The chance is (1 − R)R^(n−j). Layer n collects atoms from all deposits j = 1 to n:

x_n = x0(1 − R)[R^(n−1) + … + R + 1] = x0(1 − Rⁿ)

The bracket is the sum S again. I tested this reading by burying atoms at random, with 400000 atoms deposited in each of 20 layers and R = 0.80. The largest deviation of x_n/x0 from the formulas, including the tail above the film treated below, was 0.0024. The standard error of each layer's count is at most 1/√400000 = 0.0016 on the same scale, so the deviation is of the size expected from chance.

**Finding the 90 percent layer**

The condition x_n ≥ 0.9 x0 reads

1 − Rⁿ ≥ 0.9, or Rⁿ ≤ 0.1

The nominal composition has dropped out, so in this model the layer count depends on R alone. Take logarithms:

n ln R ≤ ln 0.1

Since R < 1, ln R is negative, and dividing by it reverses the inequality:

n ≥ ln 0.1 / ln R

Layers are whole, so round up. For R = 0.80,

ln 0.1 / ln 0.80 = (−2.3026)/(−0.2231) = 10.32

and the first layer with at least 90 percent of nominal composition is **layer 11**. The neighbouring layers confirm the rounding: x_10 = 0.1339, which is 89.3 percent of x0, and x_11 = 0.1371, which is 91.4 percent. With a layer spacing of 0.2825 nm, half a rough GaAs lattice constant of 0.565 nm, eleven layers are 3.11 nm thick.

Two limits show how the count behaves. If R ≤ 0.1, the first layer already satisfies the condition. If R is close to 1, then ln R ≈ −(1 − R), and the count grows as 2.3/(1 − R).

**Which composition is meant**

The phrase "after n layers" is loose, and your three readings give three different answers.

*The nth layer, once covered.* This is x_n, the quantity in the formula. Layer n has its final composition only after layer n + 1 has taken its share.

*The uncovered surface.* If you stop right after depositing layer n, the top holds the whole supply t_n. At n = 11 that is 0.686 monolayers, far above the nominal 0.15.

*The film average.* Average the buried compositions over the first n layers:

x_mean = (x0/n)[(1 − R) + (1 − R²) + … + (1 − Rⁿ)]

The ones add up to n. The powers add up to R + R² + … + Rⁿ = R S, so

x_mean = x0[1 − R(1 − Rⁿ)/(n(1 − R))]

The shortfall now falls as 1/n instead of exponentially, because the poor early layers stay in the average. For eleven layers the factor R(1 − Rⁿ)/(1 − R) is 4 × 0.9141 = 3.656, and

x_mean/x0 = 1 − 3.656/11 = 0.668

For the average to reach 90 percent, the shortfall must drop to 0.1. At large n it is very nearly 4/n, which points to n = 40, and the full expression gives 40 as well. That is 11.3 nm of film, against 3.11 nm for the single-layer criterion.

**Where the missing indium goes**

Suppose the indium source closes after layer N while GaAs growth continues. From then on the fresh supply is zero, and t_n = R t_(n−1). Each new layer has R times the supply of the one before:

t_n = R^(n−N) t_N for n > N

Multiplying by 1 − R gives the composition of the layers above the intended film:

x_n = x0(1 − R^N) R^(n−N) for n > N

The total in this tail follows from R + R² + R³ + … = R/(1 − R):

tail = x0(1 − R^N) R/(1 − R)

For N = 20 this is 0.15 × 0.9885 × 4 = 0.593 monolayers. The source supplied 20 × 0.15 = 3.000 monolayers, and the twenty film layers hold 2.407. The two parts add up to the supply. About a fifth of the indium thus lies above the layer where the source was closed.

**Starting with indium already on the surface**

The slow start comes from the empty surface, so it is worth seeing what s_0 > 0 does. The steady supply t* solves t* = x0 + R t*, which gives t* = x0/(1 − R). Subtract this equation from the recursion:

t_n − t* = R(t_(n−1) − t*)

so the distance from the steady value shrinks by R per layer:

t_n = t* + R^(n−1)(s_0 + x0 − t*)

Multiply by 1 − R and use (1 − R)t* = x0:

x_n = x0 + R^(n−1)[(1 − R)s_0 − R x0]

For s_0 = 0 this returns x0(1 − Rⁿ). The bracket vanishes when

s_0 = R x0/(1 − R) = 4 × 0.15 = 0.600 monolayers

With that much indium placed on the surface beforehand, every layer has the nominal composition from the first one on. This holds within the constant-R model; the required amount changes if R depends on coverage.

**How far to trust the number 11**

*The value of R.* With n treated as continuous, n = ln 0.1/ln R has the derivative

dn/dR = −ln 0.1/(R ln²R) = n/(R |ln R|)

At R = 0.80 this is 10.32/(0.80 × 0.2231) ≈ 58 layers per unit of R, so a change of 0.05 shifts the count by about 3. Evaluated directly, R = 0.75 gives 9 layers and R = 0.85 gives 15. The unrounded value for R = 0.75 is 8.004, so layer 8 misses the mark by very little.

*Room on the surface.* The supply rises towards x0/(1 − R) = 0.750 monolayers. If all of it has to fit into one layer, the model needs x0 ≤ 1 − R, which here means x0 ≤ 0.20. Your case satisfies this, but a surface that is more than half indium is not dilute, and a constant R becomes doubtful well before the surface is full.

To estimate the effect, let indium and gallium exchange between the surface layer (indium fraction s) and the layer just beneath it (fraction b) until

s(1 − b)/[b(1 − s)] = K

with s + b fixed by the indium present. When both fractions are small, s/b = K, and the share that stays on top is K/(1 + K). Setting this equal to R gives K = R/(1 − R) = 4, so the two models agree for a dilute alloy, apart from a shift of the profile by one layer towards the substrate. At x0 = 0.15 they do not. In the steady state b must equal x0, and solving for s gives

s = K x0/(1 − x0 + K x0) = 0.60/1.45 = 0.414

instead of the 0.600 monolayers carried at constant R. All indium missing from the buried layers is stored at the surface, so a smaller store means a smaller total shortfall. In this model the buried composition reaches 90.3 percent of x0 after 7 deposited layers instead of 11. (The count is of deposits; the layer just buried lies one below the last deposit. Counted in the same way, the dilute limit of this exchange model gives 11. By position these are layers 6 and 10 above the original surface, because the first exchange puts about a fifth of x0 into the top layer of the substrate.) This shift of 4 layers is as large as the one from raising R to 0.85, and larger than the other corrections estimated below for growth near 500 °C with the rough parameters chosen there. The size of the shift depends on matching K to R in the dilute limit. If R = 0.80 instead described a surface already rich in indium, K would have to be larger and the shift would be smaller.

*Evaporation.* Let a fraction d of the carried indium be lost per layer. Then t_n = x0 + R(1 − d)t_(n−1), and setting t_n = t_(n−1) gives the final composition

x_final = x0(1 − R)/[1 − R(1 − d)]

It lies below x0. Requiring x_final > 0.9 x0 means 1 − R + R d < (1 − R)/0.9, or

d < (1 − R)/(9R) = 0.20/7.2 = 0.028

For d I take a rough barrier of 2.5 eV, a rough attempt rate of 10¹³ per second and 1 s per layer. At 500 °C this gives d = 0.0005, and the answer stays at 11. It stays there for a barrier of 2.4 eV, but 2.3 eV gives layer 12, 2.25 eV gives layer 16, and at 2.2 eV the mark is not reached, so this outcome also rests on the rough barrier. At 600 °C it gives d = 0.037. The composition then levels off at 87 percent of x0, and the 90 percent mark is never reached. This second outcome depends on the rough barrier: raising it by only 0.05 eV would roughly halve d, to about 0.02, which is below the limit of 0.028. It also depends on the model: the exchange model stores less indium at the surface, so its limit is about 0.039, and the same d = 0.037 gives a plateau of 90.6 percent, with the mark reached after 13 deposits. The estimate therefore shows that evaporation cannot be neglected near 600 °C, but not on which side of the limit a real film falls. Here R and the growth rate were held fixed to isolate the loss; in a real film R would change with temperature too.

*Smaller effects.* With a rough interdiffusion coefficient of 10⁻¹⁹ cm²/s, the diffusion length √(2Dt) over t = 20 s of growth, with D the coefficient, is 0.02 nm, less than a tenth of a layer. The misfit of 1.1 percent at full x0 stretches the layer spacing by about 2 percent relative to GaAs, if the film stays coherent with the substrate. That affects the conversion to nanometres, not the layer count.

**Compared with real growth**

The parameters stand for molecular beam epitaxy of InGaAs on GaAs(001) near 500 °C, where R around 0.8 is a rough typical value that depends on temperature and growth conditions. In an InGaAs quantum well only several nanometres thick, a graded region of about 3 nm would take up a large part of the well. The intended square profile would then have a gradual lower side and an indium tail above its upper side. The assumption most open to doubt for your numbers is a constant R at high surface coverage. The exchange estimate moves the count from 11 to 7, but it assumes that equilibrium is reached in every layer, which growth at a finite rate need not allow. For the exercise as posed, the answer is layer 11. For a real film with these nominal values, I would read it as roughly 7 to 15 layers, or 2 to 4 nm, provided R lies between about 0.75 and 0.85 and evaporation is negligible.

The full set of values is in the numerical output below.

Computed results

```
nominal In fraction x0 = 0.15
segregation fraction R = 0.80
layers with In source open N = 20
GaAs lattice constant (rough) = 0.565 nm
layer spacing = 0.2825 nm
layer n | x_n | x_n/x0 | supply t_n (monolayers)
  1 | 0.0300 | 0.2000 | 0.1500
  2 | 0.0540 | 0.3600 | 0.2700
  3 | 0.0732 | 0.4880 | 0.3660
  5 | 0.1008 | 0.6723 | 0.5042
 10 | 0.1339 | 0.8926 | 0.6695
 11 | 0.1371 | 0.9141 | 0.6856
 20 | 0.1483 | 0.9885 | 0.7414
ln(0.1) = -2.3026, ln(R) = -0.2231
ln(0.1)/ln(R) = 10.319 layers
first layer at 90 percent = 11
thickness of that many layers = 3.11 nm
film mean over these layers / x0 = 0.6676
layers for film mean at 90 percent = 40
thickness for film mean = 11.3 nm
In supplied in N layers = 3.000 monolayers
In buried in N layers = 2.407 monolayers
In left for the tail = 0.593 monolayers
limit of supply x0/(1-R) = 0.750 monolayers
random burial: atoms per layer = 400000
random burial: largest error in x_n/x0 = 0.0024
90 percent layer for R = 0.75: 9 (unrounded 8.004)
90 percent layer for R = 0.85: 15 (unrounded 14.168)
exchange constant K = R/(1-R) = 4.00
90 percent layer with site blocking = 7
x/x0 there with site blocking = 0.9030
steady surface In, site blocking = 0.414
steady carried In, constant R = 0.600 monolayers
desorption barrier (rough) = 2.5 eV
attempt rate (rough) = 1e+13 1/s
time per layer = 1.0 s
500 C: lost per layer 5.05e-04, plateau/x0 0.9980, 90 percent layer 11
600 C: lost per layer 3.65e-02, plateau/x0 0.8727, 90 percent layer never
interdiffusion coefficient (rough) = 1e-19 cm^2/s
diffusion length during growth = 0.020 nm
misfit at x0 = 1.09 percent
layer spacing stretch at x0 = 2.07 percent
```
